# Cube-Law Absorption in an Ultrathin Resist on a Mirror: test program

```python
"""Absorption of a thin resist on a mirror at normal incidence.

Result under test: on a perfect electric mirror the absorbed fraction is
    A = (4/3) * eps2 * delta**3       for an optically thin film,
where delta = 2*pi*thickness/wavelength, eps = (n + i k)**2 = eps1 + i*eps2.
Time factor exp(-i omega t). Coordinate x = 2*pi*z/wavelength, zero at mirror.
The reference side integrates the wave equation E'' = -eps*E numerically.
"""
import numpy as np
import sympy as sp
from scipy.constants import c, epsilon_0, pi
from scipy.integrate import solve_ivp


def integrate_film(eps, delta, field=0.0, slope=1.0):
    """Start at the film bottom; return resist share, total loss, top and
    bottom intensities, all relative to the incident wave."""
    def rhs(x, y):
        return [y[1], -eps * y[0], abs(y[0])**2]
    sol = solve_ivp(rhs, (0.0, delta), np.array([field, slope, 0], complex),
                    method="DOP853", rtol=1e-11, atol=1e-16)
    assert sol.success
    e_top, slope_top, integral = sol.y[:, -1]
    incident = (e_top + 1j * slope_top) / 2
    reflected = (e_top - 1j * slope_top) / 2
    power = abs(incident)**2
    resist = eps.imag * integral.real / power
    total = 1 - abs(reflected / incident)**2
    return resist, total, abs(e_top)**2 / power, abs(field)**2 / power


def cubic_law(eps, delta):
    return 4 / 3 * eps.imag * delta**3


def closed_form(eps, delta):
    index = np.sqrt(eps)
    t = np.tan(index * delta) / index
    return 4 * t.imag / abs(t + 1j)**2


def shifted_node_law(eps, delta, zeta):
    integral = ((delta + zeta.real)**3 - zeta.real**3) / 3
    integral += zeta.imag**2 * delta
    return 4 * eps.imag * integral / abs(delta + zeta + 1j)**2


def p_polarized_exact(eps, delta, theta):
    """Match plane waves of the magnetic field at both film faces."""
    cos_t = np.cos(theta)
    q = np.sqrt(eps - np.sin(theta)**2)
    down, up = np.exp(-1j * q * delta), np.exp(1j * q * delta)
    matrix = np.array([[0, -1, 1],
                       [1, -down, -up],
                       [1j * cos_t, 1j * q * down / eps, -1j * q * up / eps]])
    r = np.linalg.solve(matrix, np.array([0, -1, 1j * cos_t]))[0]
    return 1 - abs(r)**2


def p_polarized_law(eps, delta, theta):
    bracket = np.sin(theta)**2 / abs(eps)**2 + delta**2 / 3
    return 4 * eps.imag * delta / np.cos(theta) * bracket


def exponent(function, delta):
    step = 1.01
    return np.log(function(delta * step) / function(delta / step)) / (
        2 * np.log(step))


# Symbolic expansion from the power-series solution of the wave equation.
x, a, b = sp.symbols("x a b", real=True)
eps_sym = a + sp.I * b
u = sum((-eps_sym)**j * x**(2*j + 1) / sp.factorial(2*j + 1) for j in range(4))
v = sp.diff(u, x)
u_c, v_c = u.subs(b, -b), v.subs(b, -b)
incoming = sp.expand((u + sp.I * v) * (u_c - sp.I * v_c))
outgoing = sp.expand((u - sp.I * v) * (u_c + sp.I * v_c))
loss = sp.expand(incoming - outgoing)
series = sp.expand(sp.series(loss / incoming, x, 0, 7).removeO())
expected = {0: 0, 1: 0, 2: 0, 3: 4*b/3, 4: 0,
            5: 4*b/3 * (4*a/5 - 1), 6: -8*b**2/9}
for order, coefficient in expected.items():
    assert sp.expand(series.coeff(x, order) - coefficient) == 0

# Wave equation against closed form, energy balance, field slope, cube law.
# The list includes a strongly absorbing film.
for eps_test in (2.0 + 0.01j, 2.9 + 0.2j, 2.0 + 3.0j):
    for delta_test in (0.05, 0.3, 1.0):
        resist, total, _, _ = integrate_film(eps_test, delta_test)
        assert abs(resist / total - 1) < 1e-6
        assert abs(resist / closed_form(eps_test, delta_test) - 1) < 1e-7
    resist, _, top, _ = integrate_film(eps_test, 0.01)
    assert abs(resist / cubic_law(eps_test, 0.01) - 1) < 1e-3
    assert abs(np.sqrt(top) / 0.02 - 1) < 1e-3

# Main example: thick-film epoxy resist on gold, millimetre wave.
wavelength_um, thickness_um = 1000.0, 20.0
n_resist, k_resist = 1.7, 0.05
gold_conductivity = 4e7
eps = (n_resist + 1j * k_resist)**2
delta = 2 * pi * thickness_um / wavelength_um
ideal, _, top_intensity, _ = integrate_film(eps, delta)
cubic = cubic_law(eps, delta)
correction = (4*eps.real/5 - 1) * delta**2 - 2/3 * eps.imag * delta**3
assert abs(ideal / (cubic * (1 + correction)) - 1) < 2e-3
ideal_exponent = exponent(lambda s: integrate_film(eps, s)[0], delta)
assert abs(ideal_exponent - 3) < 0.1

# The same film lifted by a quarter wave of vacuum: node becomes antinode.
gap = pi / 2


def lifted(s):
    return integrate_film(eps, s, np.sin(gap), np.cos(gap))[0]


lifted_exponent = exponent(lifted, 0.01)
assert abs(lifted_exponent - 1) < 0.01
assert abs(lifted(0.001) / (4 * eps.imag * 0.001) - 1) < 2e-3
antinode_absorption = lifted(delta)

# Finite conductivity of gold.
omega = 2 * pi * c / (wavelength_um * 1e-6)
gold_index = np.sqrt(1 + 1j * gold_conductivity / (epsilon_0 * omega))
zeta_gold = 1j / gold_index
on_gold, total_gold, _, bottom = integrate_film(eps, delta, zeta_gold, 1.0)
gold_loss = gold_index.real * bottom
assert abs((on_gold + gold_loss) / total_gold - 1) < 1e-6
assert abs(on_gold / shifted_node_law(eps, delta, zeta_gold) - 1) < 0.05
skin_depth_um = wavelength_um / (2 * pi * gold_index.imag)

# A poorer metal, where the node shift changes the answer several-fold.
zeta_test = 1j / (1 + 30j)
poor = integrate_film(eps, 0.05, zeta_test, 1.0)[0]
assert poor / cubic_law(eps, 0.05) > 3
assert abs(poor / shifted_node_law(eps, 0.05, zeta_test) - 1) < 0.03

# Oblique p-polarized light.
tilt = np.radians(5.0)
tilted = p_polarized_exact(eps, delta, tilt)
assert abs(p_polarized_exact(eps, delta, 0.0) / ideal - 1) < 1e-6
assert abs(tilted / p_polarized_law(eps, delta, tilt) - 1) < 0.04
steep = np.radians(30.0)
assert abs(p_polarized_exact(eps, 0.01, steep)
           / p_polarized_law(eps, 0.01, steep) - 1) < 5e-3
crossover = np.arcsin(abs(eps) * delta / np.sqrt(3))
crossover_ratio = p_polarized_exact(eps, delta, crossover) / ideal
assert abs(crossover_ratio - 2) < 0.15

# Contrasting case: deep-ultraviolet exposure on aluminium.
uv_nm, uv_thickness_nm, oxide_nm = 193.0, 5.0, 3.0
uv_index, aluminium_index, oxide_index = 1.7 + 0.02j, 0.11 + 2.2j, 1.9
uv_eps = uv_index**2
uv_delta = 2 * pi * uv_thickness_nm / uv_nm
uv_cubic = cubic_law(uv_eps, uv_delta)
uv_ideal = integrate_film(uv_eps, uv_delta)[0]


def on_aluminium(s):
    return integrate_film(uv_eps, s, 1j / aluminium_index, 1.0)[0]


uv_real = on_aluminium(uv_delta)
uv_exponent = exponent(on_aluminium, uv_delta)
assert uv_real / uv_cubic > 5 and uv_exponent < 2
aluminium_depth_nm = uv_nm / (2 * pi * aluminium_index.imag)


def with_oxide(scale):
    """Lossless oxide between ideal mirror and resist; both scaled."""
    s = 2 * pi * oxide_nm / uv_nm * scale
    return integrate_film(uv_eps, uv_delta * scale,
                          np.sin(oxide_index * s) / oxide_index,
                          np.cos(oxide_index * s))[0]


spacer_factor = ((oxide_nm + uv_thickness_nm)**3
                 - oxide_nm**3) / uv_thickness_nm**3
small = 0.1
assert abs(with_oxide(small) / cubic_law(uv_eps, uv_delta * small)
           / spacer_factor - 1) < 0.01
uv_oxide = with_oxide(1.0)

single_pass = 1 - np.exp(-2 * k_resist * delta)
irradiance = 1.0
power_density = irradiance * ideal / (thickness_um * 1e-4)

print("MAIN CASE: epoxy resist on gold, rough typical parameters")
print(f"wavelength = {wavelength_um:.0f} um")
print(f"resist thickness = {thickness_um:.0f} um")
print(f"resist n = {n_resist:.2f}, k = {k_resist:.3f} (no unit)")
print(f"eps1 = {eps.real:.4f}, eps2 = {eps.imag:.4f} (no unit)")
print(f"delta = {delta:.5f} rad")
print(f"|N| delta = {abs(np.sqrt(eps)) * delta:.4f} (no unit)")
print(f"cube-law absorbed fraction = {cubic:.4e}")
print(f"full ideal-mirror absorbed fraction = {ideal:.4e}")
print(f"full / cube law = {ideal / cubic:.4f}")
print(f"predicted relative correction = {100 * correction:.2f} %")
print(f"local thickness exponent, ideal mirror = {ideal_exponent:.3f}")
print(f"top intensity / incident intensity = {top_intensity:.5f}")
print(f"thin-film estimate 4 delta^2 = {4 * delta**2:.5f}")
for d_um in (10.0, 20.0, 40.0):
    s = 2 * pi * d_um / wavelength_um
    value = integrate_film(eps, s)[0]
    print(f"d = {d_um:.0f} um: absorbed {value:.4e}, "
          f"full/cube law {value / cubic_law(eps, s):.4f}")
print(f"single-pass bulk estimate, no mirror = {single_pass:.4e}")
print(f"single-pass estimate / full = {single_pass / ideal:.2f}")
print(f"quarter-wave lifted film absorbs = {antinode_absorption:.4e}")
print(f"lifted / direct contact = {antinode_absorption / ideal:.1f}")
print(f"lifted-film exponent at delta 0.01 = {lifted_exponent:.4f}")
print(f"incident irradiance = {irradiance:.1f} W/cm2")
print(f"mean absorbed power density = {power_density:.4f} W/cm3")
print("NEGLECTED EFFECTS IN MAIN CASE")
print(f"gold conductivity = {gold_conductivity:.1e} S/m")
print(f"gold field penetration depth = {skin_depth_um:.4f} um")
print(f"resist absorption on gold = {on_gold:.4e}")
print(f"resist on gold / ideal mirror = {on_gold / ideal:.4f}")
print(f"loss in the gold itself = {gold_loss:.4e}")
print(f"gold loss / resist loss = {gold_loss / on_gold:.2f}")
print(f"p-polarized tilt 5 deg / normal = {tilted / ideal:.4f}")
print(f"angle of equal linear and cubic terms = "
      f"{np.degrees(crossover):.2f} deg")
print(f"absorption there / normal = {crossover_ratio:.3f}")
print("CONTRAST: exposure on aluminium, rough typical parameters")
print(f"wavelength = {uv_nm:.0f} nm, resist = {uv_thickness_nm:.0f} nm")
print(f"resist n = {uv_index.real:.2f}, k = {uv_index.imag:.3f}")
print(f"aluminium n = {aluminium_index.real:.2f}, "
      f"k = {aluminium_index.imag:.2f}")
print(f"delta = {uv_delta:.4f} rad, eps2 = {uv_eps.imag:.4f}")
print(f"cube-law absorbed fraction = {uv_cubic:.4e}")
print(f"full ideal-mirror fraction = {uv_ideal:.4e}")
print(f"resist absorption on aluminium = {uv_real:.4e}")
print(f"aluminium / cube law = {uv_real / uv_cubic:.2f}")
print(f"local thickness exponent on aluminium = {uv_exponent:.3f}")
print(f"aluminium field penetration depth = {aluminium_depth_nm:.2f} nm")
print(f"oxide spacer = {oxide_nm:.0f} nm, n = {oxide_index:.2f}")
print(f"ideal mirror with oxide / without = {uv_oxide / uv_ideal:.2f}")
print(f"thin-spacer estimate of that ratio = {spacer_factor:.2f}")
print("done: every assertion held")
```

It prints:

```
MAIN CASE: epoxy resist on gold, rough typical parameters
wavelength = 1000 um
resist thickness = 20 um
resist n = 1.70, k = 0.050 (no unit)
eps1 = 2.8875, eps2 = 0.1700 (no unit)
delta = 0.12566 rad
|N| delta = 0.2137 (no unit)
cube-law absorbed fraction = 4.4980e-04
full ideal-mirror absorbed fraction = 4.5909e-04
full / cube law = 1.0207
predicted relative correction = 2.05 %
local thickness exponent, ideal mirror = 3.041
top intensity / incident intensity = 0.06408
thin-film estimate 4 delta^2 = 0.06317
d = 10 um: absorbed 5.6515e-05, full/cube law 1.0052
d = 20 um: absorbed 4.5909e-04, full/cube law 1.0207
d = 40 um: absorbed 3.8999e-03, full/cube law 1.0838
single-pass bulk estimate, no mirror = 1.2488e-02
single-pass estimate / full = 27.20
quarter-wave lifted film absorbs = 7.4660e-02
lifted / direct contact = 162.6
lifted-film exponent at delta 0.01 = 0.9953
incident irradiance = 1.0 W/cm2
mean absorbed power density = 0.2295 W/cm3
NEGLECTED EFFECTS IN MAIN CASE
gold conductivity = 4.0e+07 S/m
gold field penetration depth = 0.1453 um
resist absorption on gold = 4.6375e-04
resist on gold / ideal mirror = 1.0102
loss in the gold itself = 1.8798e-03
gold loss / resist loss = 4.05
p-polarized tilt 5 deg / normal = 1.1705
angle of equal linear and cubic terms = 12.11 deg
absorption there / normal = 2.007
CONTRAST: exposure on aluminium, rough typical parameters
wavelength = 193 nm, resist = 5 nm
resist n = 1.70, k = 0.020
aluminium n = 0.11, k = 2.20
delta = 0.1628 rad, eps2 = 0.0680
cube-law absorbed fraction = 3.9104e-04
full ideal-mirror fraction = 4.0478e-04
resist absorption on aluminium = 1.2805e-02
aluminium / cube law = 32.74
local thickness exponent on aluminium = 1.542
aluminium field penetration depth = 13.96 nm
oxide spacer = 3 nm, n = 1.90
ideal mirror with oxide / without = 4.09
thin-spacer estimate of that ratio = 3.88
done: every assertion held
```
